# Bulk Modulus of Free Electrons from a Scaled-Coordinate Strain Perturbation

## Problem

A large periodic box of volume $V_0$ holds $N$ non-interacting electrons at zero temperature, two per plane-wave level. The potential is constant and set to zero. The density is $n=N/V_0$, and the Fermi energy and Fermi wavenumber are $e_F$ and $k_F$. The box is stretched by the same small fraction $\eta$ in every direction, with $N$ held fixed.

Treat the strain as a perturbation in scaled coordinates and find, to second order in $\eta$, the change of the total energy. From it obtain the bulk modulus

$$B=-V\frac{dP}{dV}=V\frac{d^2E}{dV^2},\qquad P=-\frac{dE}{dV},$$

in terms of $n$ and $e_F$.

A prime denotes a derivative with respect to strain, taken at zero strain unless stated otherwise. Sums over $k$ include both spin states.

## A tempting solution, which is wrong

**Scaled coordinates.** An unstrained plane wave does not in general satisfy the periodic boundary conditions of the stretched box, so the two boxes cannot be compared directly by perturbation theory. The remedy is to write the position as $\mathbf r=(1+\eta)\mathbf s$. As $\mathbf r$ runs over the stretched box, $\mathbf s$ runs over the original one. By the chain rule $\nabla_r=(1+\eta)^{-1}\nabla_s$, and the Hamiltonian becomes

$$H(\eta)=-\frac{\hbar^2}{2m}\,\frac{1}{(1+\eta)^2}\,\nabla_s^2 .$$

The boundary conditions are now fixed, and the strain appears as a change of the operator.

**Levels.** The waves $e^{i\mathbf k\cdot\mathbf s}$, with the original allowed $\mathbf k$, are eigenfunctions of $H(\eta)$ for every $\eta$. Their first-order change is therefore zero. With $e_k=\hbar^2k^2/2m$, the levels are

$$e_k(\eta)=\frac{e_k}{(1+\eta)^2}=e_k\,(1-2\eta+3\eta^2+\dots),$$

so that $e_k'=-2e_k$ and $e_k''=6e_k$.

**Unstrained gas.** The number of states with wavenumber below $k$ is

$$2\,\frac{V_0}{(2\pi)^3}\,\frac{4\pi k^3}{3}=\frac{V_0k^3}{3\pi^2}.$$

This equals $N$ at $k=k_F$. Since $k^3\propto e^{3/2}$, the number of states below energy $e$ is $N(e/e_F)^{3/2}$. Its derivative is the density of states,

$$g(e)=\frac{3N}{2e_F}\left(\frac{e}{e_F}\right)^{1/2},\qquad g(e_F)=\frac{3N}{2e_F}.$$

The total energy is

$$E_0=\int_0^{e_F}e\,g(e)\,de=\frac{3N}{2e_F^{3/2}}\cdot\frac25\,e_F^{5/2}=\frac35Ne_F .$$

**First derivative.** With occupations $f_k$ equal to 1 below the Fermi level and 0 above it,

$$E'=\sum_k f_k e_k'=-2E_0=-\frac65Ne_F .$$

**Second derivative.** Differentiating once more gives

$$E''=\sum_k f_k e_k''+\sum_k f_k' e_k' .$$

The gas is a metal, so levels near $e_F$ may change their occupation. The occupation is the step function $f_k=\theta(e_F-e_k)$. When $e_k$ changes, so does $f_k$:

$$f_k'=-\delta(e_k-e_F)\,e_k' .$$

At the Fermi surface $e_k'=-2e_F$. Therefore

$$E''=6E_0-g(e_F)(2e_F)^2=\frac{18}{5}Ne_F-6Ne_F=-\frac{12}{5}Ne_F .$$

**From strain to volume.** The volume is $V=V_0(1+\eta)^3$, so at $\eta=0$ we have $V'=3V_0$ and $V''=6V_0$. The chain rule gives

$$E'=3V_0\frac{dE}{dV},\qquad E''=9V_0^2\frac{d^2E}{dV^2}+6V_0\frac{dE}{dV}.$$

The first relation gives $V_0\,dE/dV=E'/3$. Substituting this in the second and using $B=V_0\,d^2E/dV^2$,

$$B=\frac{E''-2E'}{9V_0}.$$

With the values above,

$$B=\frac{1}{9V_0}\left(-\frac{12}{5}+\frac{12}{5}\right)Ne_F=0 .$$

A gas of free electrons would offer no resistance to a change of its volume.

## Where the fault lies

One line is wrong: the expression for $f_k'$. It moves the levels and leaves the Fermi level where it was. The number of electrons shows the damage. According to that line,

$$N'=\sum_k f_k'=-\sum_k\delta(e_k-e_F)\,e_k'=g(e_F)\cdot 2e_F=3N .$$

A stretch $\eta$ would add $3N\eta$ electrons, although $N$ was to be held fixed. All levels have moved down, and with a stationary Fermi level more of them lie below it.

The zero has a physical meaning. To first order the volume grows by the fraction $3\eta$, and the electron number grows by the same fraction, so the density does not change. The calculation describes a box connected to a reservoir that holds the chemical potential $\mu=e_F$ constant. What was called $E''$ is then the second derivative of the grand potential $\Omega=E-\mu N$. To see this, differentiate at fixed $\mu$:

$$\Omega'=\sum_k f_ke_k'+\sum_k f_k'(e_k-\mu)=\sum_k f_ke_k' .$$

The second sum vanishes because occupations change at $e_k=\mu$. A further derivative, with $f_k'=-\delta(e_k-\mu)e_k'$, gives the expression used above.

For a large uniform gas $\Omega=-P(\mu)V$, where $P$ depends on $\mu$ and not on the volume. With $\mu$ held constant the pressure cannot respond to a change of volume, and the modulus defined under that condition is zero. The question asked for the modulus at fixed $N$.

## Correct solution

### The shift of the Fermi level

Both the level and the Fermi level depend on strain, so the derivative of $\theta(e_F-e_k)$ is

$$f_k'=\delta(e_k-e_F)\,(e_F'-e_k') .$$

Let $\langle X\rangle$ be the average of $X$ over the Fermi surface, weighted by the density of states, so that $\sum_k\delta(e_k-e_F)X_k=g(e_F)\langle X\rangle$. Conservation of the electron number requires

$$0=\sum_k f_k'=g(e_F)\left(e_F'-\langle e'\rangle\right)
\quad\Longrightarrow\quad e_F'=\langle e'\rangle .$$

For the isotropic stretch every state on the Fermi surface has $e_k'=-2e_F$. Hence

$$e_F'=-2e_F,\qquad \delta e_F=-2\eta\,e_F .$$

The shift is of first order in the strain. It is measured from the constant potential, which was set to zero and kept there.

The same condition covers a general symmetric strain $\varepsilon$, with $\mathbf r=(1+\varepsilon)\mathbf s$. Now $\nabla_r=(1+\varepsilon)^{-1}\nabla_s$, and since $(1+\varepsilon)^{-2}=1-2\varepsilon+3\varepsilon^2+\dots$, the levels are

$$e_k(\varepsilon)=\frac{\hbar^2}{2m}\left(k^2-2\,\mathbf k\cdot\varepsilon\mathbf k+3\,\mathbf k\cdot\varepsilon^2\mathbf k+\dots\right).$$

On the Fermi sphere $\mathbf k=k_F\hat{\mathbf k}$. By symmetry $\langle\hat k_i\hat k_j\rangle=\delta_{ij}/3$: the mixed products average to zero, and the three squares are equal on average and add up to 1. The first-order shift is therefore

$$\delta e_F=-2e_F\sum_{ij}\varepsilon_{ij}\langle\hat k_i\hat k_j\rangle=-\frac23\,e_F\,\mathrm{tr}\,\varepsilon .$$

The trace is the relative change of volume to first order. A pure shear has zero trace and does not shift the Fermi level at this order. For $\varepsilon=\eta\,\mathbb 1$ the trace is $3\eta$, and the shift $-2\eta e_F$ is recovered.

### The second-order energy

The first derivative of $E=\sum_k f_ke_k$ at fixed $N$ is

$$E'=\sum_k f_ke_k'+\sum_k f_k'e_k .$$

Occupations change where $e_k=e_F$, so the second sum is $e_F\sum_k f_k'=e_FN'=0$. This argument holds at every value of the strain, and $E'=\sum_k f_ke_k'$ may be differentiated again:

$$E''=\sum_k f_ke_k''+\sum_k\delta(e_k-e_F)(e_F'-e_k')e_k' .$$

The last sum is $g(e_F)\left(e_F'\langle e'\rangle-\langle e'^2\rangle\right)$. With $e_F'=\langle e'\rangle$,

$$E''=\sum_k f_ke_k''-g(e_F)\left[\langle e'^2\rangle-\langle e'\rangle^2\right].$$

The first term is the second derivative of the energy with frozen occupations. The second, with its minus sign, gives the second-order lowering of the energy when electrons move from states that the strain has raised relative to the Fermi level to states that it has lowered. The bracket is a variance, so this term cannot raise the energy. The tempting solution kept $\langle e'^2\rangle$ and lost $\langle e'\rangle^2$.

### Isotropic strain

Here $e'=-2e_F$ everywhere on the Fermi surface, and the variance is zero:

$$\langle e'^2\rangle-\langle e'\rangle^2=4e_F^2-4e_F^2=0 .$$

This agrees with the level formula. All energies are multiplied by the same factor $(1+\eta)^{-2}$, their order does not change, and the lowest $N$ states remain the lowest $N$ states. The Fermi level moves together with the states at the Fermi surface, and no electron changes its state. Hence

$$E''=6E_0=\frac{18}{5}Ne_F .$$

The first derivative $E'=-2E_0=-\frac65Ne_F$ was correct in the first attempt. The change of the total energy to second order is therefore

$$\Delta E=E'\eta+\tfrac12E''\eta^2=E_0\left(-2\eta+3\eta^2\right)=Ne_F\left(-\frac65\eta+\frac95\eta^2\right),$$

which is the expansion of $E_0[(1+\eta)^{-2}-1]$. The conversion to volume was also correct, so

$$B=\frac{E''-2E'}{9V_0}=\frac{1}{9V_0}\left(\frac{18}{5}+\frac{12}{5}\right)Ne_F=\frac{6}{9}\,\frac{N}{V_0}\,e_F,$$

$$\boxed{B=\frac23\,n\,e_F}$$

The term $-2E'$ must not be dropped. It is present because the unstrained gas is not in equilibrium at zero pressure:

$$P=-\frac{dE}{dV}=-\frac{E'}{3V_0}=\frac25\,n\,e_F .$$

Division of $E''$ by $9V_0$ alone would give $\frac25ne_F$, which is too small by a factor $3/5$. That shortcut is valid for a system whose pressure vanishes in the reference state.

The result can be confirmed without perturbation theory. At fixed $N$, $k_F\propto V^{-1/3}$, so $e_F\propto V^{-2/3}$ and $E=\frac35Ne_F\propto V^{-2/3}$. Two differentiations give

$$V\frac{d^2E}{dV^2}=\frac23\cdot\frac53\cdot\frac EV=\frac{10}{9}\cdot\frac35\,ne_F=\frac23\,ne_F .$$

## A strain that does move electrons

In the isotropic case the right answer would also follow if the occupations were simply frozen, as in an insulator. A stretch $u$ along $z$ alone separates the two treatments. The levels are now

$$e_k(u)=\frac{\hbar^2}{2m}\left(k_x^2+k_y^2+\frac{k_z^2}{(1+u)^2}\right).$$

With $c=k_z/k$, the derivatives are $e_k'=-2e_kc^2$ and $e_k''=6e_kc^2$. The averages over directions are $\langle c^2\rangle=\int_0^1c^2\,dc=\frac13$ and $\langle c^4\rangle=\int_0^1c^4\,dc=\frac15$.

The frozen term is

$$\sum_kf_ke_k''=6\cdot\frac13E_0=2E_0=\frac65Ne_F .$$

The redistribution term is

$$g(e_F)\,4e_F^2\left(\langle c^4\rangle-\langle c^2\rangle^2\right)=6Ne_F\left(\frac15-\frac19\right)=\frac{8}{15}Ne_F .$$

Their difference is

$$E''=\left(\frac{18}{15}-\frac{8}{15}\right)Ne_F=\frac23Ne_F .$$

The energy of a large uniform gas depends on its volume and not on the shape of the box. Here $V=V_0(1+u)$ is linear in $u$, so $V''=0$ and $E''=V_0^2\,d^2E/dV^2=V_0B$. Again $B=\frac23ne_F$, this time without a pressure correction. Frozen occupations would give $\frac65ne_F$. A fixed Fermi level would give $\frac65-6\cdot\frac15=0$, as before.

The motion of the electrons can be followed on the Fermi surface. To first order, the condition $e_k(u)=e_F(u)$ reads

$$k^2(1-2uc^2)=k_F^2\left(1-\tfrac23u\right)
\quad\Longrightarrow\quad k=k_F\left[1+u\left(c^2-\tfrac13\right)\right].$$

In the scaled frame the occupied region grows by $\frac23u$ along the axis ($c=1$) and shrinks by $\frac13u$ across it ($c=0$). The physical wavevector along $z$ is $k_z/(1+u)$, so the radius along the axis changes by $\frac23u-u=-\frac13u$. This equals the change across the axis: in physical wavevectors the occupied region is again a sphere, as it must be for free electrons in their ground state.

The numerical check includes a finite box with 267761 occupied levels per spin, stretched and compressed along one axis by 0.10. Refilling the lowest levels gives a second difference of $0.672\,Ne_F$, while keeping the original occupations gives $1.220\,Ne_F$. Both lie slightly above $\frac23$ and $\frac65$, and the size of the strain step accounts for this. A second difference with step $h$ exceeds the second derivative by $h^2/12$ times the fourth derivative, to leading order. For the refilled gas $E=E_0(1+u)^{-2/3}$, and the excess is

$$\frac{0.01}{12}\cdot\frac35\cdot\frac23\cdot\frac53\cdot\frac83\cdot\frac{11}{3}\,Ne_F\approx0.005\,Ne_F .$$

For frozen occupations the strained part of the energy is $\frac13E_0(1+u)^{-2}$. Its fourth derivative is $120\cdot\frac15Ne_F=24\,Ne_F$, and the excess is $0.02\,Ne_F$.

## Numbers

Take a model gas with the round density $n=5.0\times10^{28}\ \mathrm{m^{-3}}$ and a linear stretch $\eta=0.01$. Then

$$k_F=(3\pi^2n)^{1/3}=1.140\times10^{10}\ \mathrm{m^{-1}},\qquad e_F=\frac{\hbar^2k_F^2}{2m}=4.949\ \mathrm{eV}.$$

The first-order shift of the Fermi level is

$$\delta e_F=-2\times0.01\times4.949\ \mathrm{eV}=-0.0990\ \mathrm{eV}.$$

The full shift, $e_F[(1+\eta)^{-2}-1]$, is $-0.0975$ eV. The difference of 0.0015 eV is the second-order term $3\eta^2e_F$.

With the electronvolt converted to joules, the pressure and the modulus are

$$P=\frac25ne_F=15.9\ \mathrm{GPa},\qquad B=\frac23ne_F=\frac53P=26.4\ \mathrm{GPa}.$$

Without the pressure term in the conversion to volume, the modulus would come out as 15.9 GPa. With the Fermi level held fixed it would be zero.

## Where the result applies

The value $\frac23ne_F$ is the kinetic contribution of a uniform, non-relativistic gas with $k_BT\ll e_F$. The box must be large enough for sums over levels to be replaced by integrals. In a small box the discrete shells of levels make the energy depend on the shape of the box, and the uniaxial argument fails.

A real metal has further contributions. The ions, the electrostatic energy and exchange and correlation all change with volume. The positive pressure of the free gas must be balanced by them if the metal is to hold together at zero pressure, and their second derivatives enter its bulk modulus as well. The model value is therefore not a prediction for a metal of the same electron density.

The condition $e_F'=\langle e'\rangle$ is more general than the free gas. It follows from conservation of the electron number alone, for any set of levels that vary smoothly with strain and have a nonzero density of states at the Fermi level. With a crystal potential, $e_k'$ also contains the response of that potential to strain, and the average must be taken over the actual Fermi surface.

## Computed results

```
density n = 5.00e+28 m^-3
linear strain eta = 0.01
Fermi wavenumber kF = 1.1397e+10 m^-1
Fermi energy eF = 4.9490 eV
mean energy per electron = 2.9694 eV
first-order Fermi shift = -0.09898 eV
full Fermi shift = -0.09751 eV
pressure P = 15.858 GPa
bulk modulus B = 26.431 GPa
B without pressure term (wrong) = 15.858 GPa
Fermi-level derivative, in eF:
  isotropic strain: -2.00000
  uniaxial strain: -0.66667
  shear strain: 0.00000
density of states at eF = 1.50000 N/eF
isotropic dE/deta = -1.20000 N eF
second derivatives of energy, in N eF:
  isotropic, frozen occupations: 3.60001
  isotropic, redistribution: 0.00000 (to subtract)
  isotropic, total: 3.60001
  uniaxial, frozen occupations: 1.20000
  uniaxial, redistribution: 0.53333 (to subtract)
  uniaxial, total: 0.66667
B from E(V) = 0.66667 n eF
|B| at fixed mu, isotropic = 0.0000 n eF
|B| at fixed mu, uniaxial = 0.0000 n eF
scaled Fermi radius change along axis = 0.66667 per strain
scaled Fermi radius change across axis = -0.33333 per strain
finite box: occupied levels per spin = 267761
finite box: strain step = 0.10
finite box: mean energy = 0.60000 eF
finite box: uniaxial, refilled = 0.6720 N eF
finite box: uniaxial, frozen = 1.2203 N eF
```
